# Charge on a Small Grain in a Sputtering Plasma: test program

```python
"""Charge of a small spherical grain in a plasma.

Result under test: N = 4 pi eps0 a |V| / e excess electrons, where a is the
grain radius and V its surface potential relative to the nearby plasma.
The plasma's screening charge multiplies N by a factor between 1 and 1 + a/L,
where L is the linear screening length (electrons and ions together).
Ions are collisionless, with no bound orbits; absorption is ignored.
Temperatures written in eV are numerically equal to volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import erfcx

e, eps0, me = const.e, const.epsilon_0, const.m_e
hbar, kB = const.hbar, const.k

# Inputs: the grain, then rough values for argon magnetron sputtering of Cu
diameter = 1.0e-6
surface_potential = -7.0
Te, Ti = 3.0, 0.05
plasma_density = 1.0e16
magnetic_field = 0.020
pressure_mTorr = 5.0
gas_temperature = 400.0
cross_section = 1.0e-18
work_function = 4.5

radius = diameter / 2
depth = abs(surface_potential)
charge = 4 * np.pi * eps0 * radius * surface_potential
number = -charge / e

# Coulomb's law summed over a uniformly charged spherical shell
for distance in (0.3, 1.0, 2.5):
    def shell_integrand(cosine):
        return 0.5 / np.sqrt(distance**2 + 1 - 2 * distance * cosine)
    shell_sum = quad(shell_integrand, -1, 1)[0]
    potential = charge * shell_sum / (4 * np.pi * eps0 * radius)
    expected = surface_potential / max(distance, 1.0)
    assert abs(potential - expected) < 1e-6 * depth

# The same number from Hartree atomic units
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
number_atomic = (radius / bohr) * (depth / hartree_eV)
assert abs(number_atomic / number - 1) < 1e-7
assert round(number, -2) == 2400


def ion_density_ratio(eta):
    """Ion density over its distant value; eta = potential drop / Ti."""
    root = np.sqrt(eta)
    return 2 * root / np.sqrt(np.pi) + erfcx(root)


# Ion density from the velocity distribution, without bound orbits
for eta in (0.1, 2.0, 30.0, depth / Ti):
    start = np.sqrt(eta)
    integral = quad(lambda s: (start + s)**2 * np.exp(-2 * start * s - s*s),
                    0, 12, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    from_velocities = 4 / np.sqrt(np.pi) * integral
    assert abs(from_velocities / ion_density_ratio(eta) - 1) < 1e-7

# Poisson equation, with x = r/a, w = -potential and u = x*w
source_scale = radius**2 * plasma_density * e / eps0
length_e = np.sqrt(eps0 * Te / (plasma_density * e))
length_i = np.sqrt(eps0 * Ti / (plasma_density * e))
screening = 1 / np.sqrt(1 / length_e**2 + 1 / length_i**2)
scaled_length = screening / radius


def linear_source(w):
    return source_scale * w * (1 / Te + 1 / Ti)


def full_source(w):
    # Odd continuation only keeps solver trial steps below zero harmless
    size = np.abs(w)
    excess = ion_density_ratio(size / Ti) - np.exp(-size / Te)
    return np.sign(w) * source_scale * excess


drops = np.geomspace(1e-5, depth, 300)
assert np.all(full_source(drops) > 0)
assert np.all(full_source(drops) < linear_source(drops))


def solve_poisson(source):
    x = np.geomspace(1, 25 * scaled_length, 500)
    guess = depth * np.exp(-(x - 1) / scaled_length)
    solution = solve_bvp(
        lambda x, y: np.vstack((y[1], x * source(y[0] / x))),
        lambda left, right: np.array([left[0] - depth, right[0]]),
        x, np.vstack((guess, -guess / scaled_length)),
        tol=1e-7, max_nodes=30000)
    assert solution.success, solution.message
    factor = 1 - solution.sol(1.0)[1] / depth
    return factor, solution


linear_factor, _ = solve_poisson(linear_source)
upper_factor = 1 + radius / screening
assert abs(linear_factor - upper_factor) < 2e-5
full_factor, full_solution = solve_poisson(full_source)
assert 1 < full_factor < upper_factor

# Surface potential rebuilt from the grain charge and the cloud charge
x = np.geomspace(1, 25 * scaled_length, 8001)
w = full_solution.sol(x)[0] / x
cloud_potential = simpson(x * full_source(w), x=x)
assert abs(full_factor * depth - cloud_potential - depth) < 1e-4 * depth

# Field emission: triangular barrier against the actual Coulomb barrier
field = depth / radius
triangle_exponent = (4 * np.sqrt(2 * me) * (work_function * e)**1.5
                     / (3 * hbar * e * field))
wave_factor = 2 * np.sqrt(2 * me * e) / hbar
width = work_function / field
triangle_integral = wave_factor * width * quad(
    lambda s: np.sqrt(work_function * (1 - s)), 0, 1)[0]
exit_x = 1 / (1 - work_function / depth)
coulomb_exponent = wave_factor * radius * quad(
    lambda s: np.sqrt(max(work_function - depth * (1 - 1 / s), 0)),
    1, exit_x)[0]
assert abs(triangle_integral / triangle_exponent - 1) < 1e-6
assert coulomb_exponent > triangle_exponent

# Image-force lowering of the barrier, planar surface
image_lowering = np.sqrt(e * field / (4 * np.pi * eps0))
image_search = minimize_scalar(
    lambda nm: field * nm * 1e-9 + e / (16 * np.pi * eps0 * nm * 1e-9),
    bounds=(0.1, 100), method="bounded", options={"xatol": 1e-8})
assert abs(image_search.fun / image_lowering - 1) < 1e-6

# Electron gyroradius at the rms perpendicular speed
speed = np.sqrt(2 * Te * e / me)
gyroradius = me * speed / (e * magnetic_field)
frequency = e * magnetic_field / me
times = np.linspace(0, 2 * np.pi, 2001)
orbit = solve_ivp(
    lambda t, y: [y[2] / frequency, y[3] / frequency,
                  -e * y[3] * magnetic_field / me / frequency,
                  e * y[2] * magnetic_field / me / frequency],
    (0, times[-1]), [0, 0, speed, 0], t_eval=times,
    rtol=1e-9, atol=[1e-13, 1e-13, 1e-4, 1e-4])
assert orbit.success
assert abs(np.ptp(orbit.y[0]) / 2 / gyroradius - 1) < 1e-5

# Mean free path, also from survival through many thin gas layers
pressure = pressure_mTorr * 1e-3 * const.torr
gas_density = pressure / (kB * gas_temperature)
mean_free_path = 1 / (gas_density * cross_section)
layer = 1e-5
layers = np.arange(40000)
survival = (1 - gas_density * cross_section * layer)**layers
assert abs(np.sum(survival) * layer / mean_free_path - 1) < 1e-3
assert mean_free_path > 10 * screening
dust_limit = 0.01 * plasma_density / number

print(f"Grain diameter: {diameter*1e6:.2f} um")
print(f"Grain radius: {radius*1e6:.2f} um")
print(f"Surface potential: {surface_potential:.2f} V")
print(f"Grain capacitance: {4*np.pi*eps0*radius*1e18:.3f} aF")
print(f"Grain charge: {charge*1e15:.4f} fC")
print(f"Excess electrons: {number:.1f}")
print(f"Excess electrons, two figures: {round(number, -2):.0f}")
print(f"Radius in Hartree units: {radius/bohr:.2f} bohr")
print(f"Potential in Hartree units: {depth/hartree_eV:.6f} hartree/e")
print(f"Excess electrons via Hartree units: {number_atomic:.1f}")
print(f"Wrong answer if diameter replaces radius: {2*number:.1f}")
print(f"Potential step per electron: {depth/number*1e3:.3f} mV")
print(f"Electron temperature: {Te:.2f} eV")
print(f"Ion temperature: {Ti:.3f} eV")
print(f"Plasma density: {plasma_density*1e-6:.2e} cm^-3")
print(f"Electron screening length: {length_e*1e6:.2f} um")
print(f"Ion screening length: {length_i*1e6:.2f} um")
print(f"Combined screening length: {screening*1e6:.2f} um")
print(f"Ion density at surface / distant: "
      f"{ion_density_ratio(depth/Ti):.3f}")
print(f"Electron density at surface / distant: {np.exp(-depth/Te):.4f}")
print(f"Upper bound on screening increase: {(upper_factor-1)*100:.3f} %")
print(f"Nonlinear screening increase: {(full_factor-1)*100:.3f} %")
print(f"Electrons with nonlinear screening: {number*full_factor:.1f}")
print(f"Electrons at screening upper bound: {number*upper_factor:.1f}")
print(f"Surface field: {field*1e-8:.3f} MV/cm")
print(f"Work function: {work_function:.2f} eV")
print(f"Tunnelling exponent, triangle: {triangle_exponent:.1f}")
print(f"Tunnelling exponent, Coulomb barrier: {coulomb_exponent:.1f}")
print(f"Image-force barrier lowering: {image_lowering:.3f} eV")
print(f"Magnetic field: {magnetic_field*1e3:.1f} mT")
print(f"Electron gyroradius: {gyroradius*1e6:.1f} um")
print(f"Gyroradius / grain radius: {gyroradius/radius:.1f}")
print(f"Gas pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Ion-neutral cross-section: {cross_section*1e4:.1e} cm^2")
print(f"Ion mean free path: {mean_free_path*1e3:.2f} mm")
print(f"Mean free path / screening length: {mean_free_path/screening:.1f}")
print(f"Dust density holding 1% of electron charge: "
      f"{dust_limit*1e-6:.2e} cm^-3")
print("finished without a failed check")
```

Printed output:

```
Grain diameter: 1.00 um
Grain radius: 0.50 um
Surface potential: -7.00 V
Grain capacitance: 55.633 aF
Grain charge: -0.3894 fC
Excess electrons: 2430.6
Excess electrons, two figures: 2400
Radius in Hartree units: 9448.63 bohr
Potential in Hartree units: 0.257245 hartree/e
Excess electrons via Hartree units: 2430.6
Wrong answer if diameter replaces radius: 4861.2
Potential step per electron: 2.880 mV
Electron temperature: 3.00 eV
Ion temperature: 0.050 eV
Plasma density: 1.00e+10 cm^-3
Electron screening length: 128.76 um
Ion screening length: 16.62 um
Combined screening length: 16.49 um
Ion density at surface / distant: 13.399
Electron density at surface / distant: 0.0970
Upper bound on screening increase: 3.033 %
Nonlinear screening increase: 1.842 %
Electrons with nonlinear screening: 2475.4
Electrons at screening upper bound: 2504.3
Surface field: 0.140 MV/cm
Work function: 4.50 eV
Tunnelling exponent, triangle: 4657.7
Tunnelling exponent, Coulomb barrier: 10231.9
Image-force barrier lowering: 0.142 eV
Magnetic field: 20.0 mT
Electron gyroradius: 292.0 um
Gyroradius / grain radius: 584.1
Gas pressure: 5.0 mTorr
Gas temperature: 400 K
Ion-neutral cross-section: 1.0e-14 cm^2
Ion mean free path: 8.28 mm
Mean free path / screening length: 502.5
Dust density holding 1% of electron charge: 4.11e+04 cm^-3
finished without a failed check
```
